The Bias-Independent Distance from Depletion Edge to Deep-Trap Crossing

Q. You have a Schottky contact on n-type material with a deep electron trap. You claim that some length in the depleted layer does not change with bias. Reverse bias stretches the whole layer, so why should any length in it stay fixed?

A. Two positions matter. Let x run from the contact at x = 0 into the semiconductor. The depletion edge W is where the bands begin to bend. Nearer the contact, at x_T, the trap level has been lifted to the Fermi level. Both positions move with bias, and I claim that W − x_T does not.

The assumptions are uniform doping, a planar contact, and a trap energy at a fixed distance below the conduction band edge E_C. The traps are dilute, so at first I leave their charge out of the band bending.

Q. Under reverse bias the metal and the semiconductor have different Fermi levels. Which one does the trap cross?

A. The one that describes the electrons exchanged with the trap. Let n be the electron density, f the filled fraction of traps, c_n the capture coefficient and e_n the emission rate. If holes play no part, steady state requires

c_n n (1 − f) = e_n f.

To fix e_n, apply this balance in equilibrium. There (1 − f)/f = exp[(E_T − E_F)/kT], which defines E_T as the half-occupancy level, and n = N_c exp[−(E_C − E_F)/kT] for a non-degenerate band with effective density of states N_c. Therefore

e_n = c_n n (1 − f)/f = c_n N_c exp[−(E_C − E_T)/kT] ≡ c_n n₁.

E_F has cancelled, so e_n is a property of the trap. I take the same rates under bias. The balance then gives

f = n/(n + n₁),

and the trap is half full where n = n₁, which is where the electron quasi-Fermi level meets E_T. If leakage is small, that quasi-Fermi level is flat from the neutral bulk up to x_T, because the electrons there are in equilibrium with the bulk. So the relevant level is the bulk E_F, not the metal's.

Q. Then where is the crossing?

A. Let B(x) ≥ 0 be the upward band bending, measured from the neutral bulk. The trap level rises with the band edge:

E_T(x) = E_T + B(x),

where E_T without an argument is the bulk value. Setting E_T(x_T) = E_F gives

B(x_T) = E_F − E_T ≡ Δ.

Δ is fixed by doping, temperature and trap depth; the applied voltage does not enter. A crossing exists if the surface bending B_s exceeds Δ.

Q. That fixes an energy. You promised a length.

A. Poisson's equation converts one into the other. With electrostatic potential ψ, charge density ρ and permittivity ε, ψ″ = −ρ/ε. An electron's energy shifts by B = −qψ, with q > 0, so B″ = qρ/ε. In the depletion approximation the layer 0 < x < W contains no electrons and has ρ = qN, where N is the net donor density:

B″ = q²N/ε.

At the edge both the bending and the field vanish, B(W) = B′(W) = 0. Integrating once from W gives

B′(x) = −(q²N/ε)(W − x),

which is negative because the bands rise towards the contact. Integrating again gives

B(x) = q²N(W − x)²/(2ε).

Now put x = x_T and B = Δ, and call the distance λ = W − x_T:

q²Nλ²/(2ε) = Δ,

λ = √[2ε(E_F − E_T)/(q²N)].

The positive root is taken because x_T lies on the contact side of W.

Q. Where did the bias go?

A. Into W. The surface condition B(0) = B_s gives

W = √[2εB_s/(q²N)].

The curvature of the parabola is set by N alone. A larger reverse bias slides the same parabola deeper into the material and uncovers more of its upper part at the contact. Points of fixed height on it keep their distance from its foot.

In the limit B_s → Δ the crossing reaches the contact and W = λ. Below that bending there is no crossing. For B_s much larger than Δ, λ/W = √(Δ/B_s) becomes small and the crossing follows close behind the edge.

Q. Your depletion edge is a fiction. Electrons spill into the layer over a Debye length, so W is uncertain by about that much.

A. Then W needs a measurable definition: W = ε/C, with C the capacitance per area at a frequency too high for the traps to follow. Define u = B/kT and the Debye length L = √[εkT/(q²N)]. Keeping the mobile electrons, ρ = qN(1 − e^(−u)), and

L²u″ = 1 − e^(−u).

Multiply by u′. The left side is the derivative of L²u′²/2 and the right side is the derivative of u + e^(−u). In the bulk u = u′ = 0, which sets the constant to −1:

L²u′²/2 = u − 1 + e^(−u).

Next, the capacitance. The charge per area is the surface field times ε, Q = ε(kT/q)|u′(0)|. With u_s = u(0) and g(u) = √[2(u − 1 + e^(−u))], the first integral gives |u′(0)| = g(u_s)/L. A voltage step is dV = (kT/q)du_s, so

C = dQ/dV = (ε/L) dg/du_s = (ε/L)(1 − e^(−u_s))/g(u_s).

For u_s ≫ 1 the exponential is negligible and W = ε/C = L g(u_s) = L²|u′(0)|. Between the contact and x_T there are almost no electrons, so u″ = 1/L² and |u′| falls linearly:

L²|u′(x)| = L²|u′(0)| − x = W − x.

At the crossing u = u_T = Δ/kT. Dropping e^(−u_T), the first integral gives

λ = L²|u′(x_T)| = L√[2(u_T − 1)],

λ = √[2ε(E_F − E_T − kT)/(q²N)].

The electron tail therefore costs one kT, whatever the bias.

Q. Is the cancellation perfect, or did you drop a bias dependence along with those exponentials?

A. A small one remains. Take the edge as total charge divided by qN, which is L g(u_s). The crossing lies at

x_T = L ∫ du/g(u), from u_T to u_s,

because dx = −L du/g. Differentiating both with respect to u_s gives

dλ/du_s = L(1 − e^(−u_s))/g(u_s) − L/g(u_s) = −L e^(−u_s)/g(u_s).

The dependence is exponentially small in the surface bending. The capacitance edge differs from this one by the factor 1/(1 − e^(−u_s)), which is also exponentially close to one.

Q. Give me numbers for a real kind of device.

A. Take a Schottky diode on a lightly doped GaN layer at 300 K, with rough typical parameters: N = 2×10¹⁶ cm⁻³, relative permittivity 10, electron mass 0.20 mₑ, a trap 0.600 eV below E_C, and a barrier of 1.0 eV. The mass gives N_c = 2.244×10¹⁸ cm⁻³, so

E_C − E_F = kT ln(N_c/N) = 0.02585 eV × ln(112.2) = 0.122 eV,

Δ = 0.600 − 0.122 = 0.478 eV = 18.49 kT.

The Debye length is 26.73 nm. The depletion approximation gives

λ = 26.73 nm × √(2 × 18.49) = 162.5 nm,

and the version with the tail gives

λ = 26.73 nm × √(2 × 17.49) = 158.1 nm = 0.158 µm,

which is 2.7 % below the first value. At zero bias the surface bending is 1.000 − 0.122 = 0.878 eV. It exceeds Δ, so the crossing already exists.

As a test, the nonlinear Poisson equation, with mobile electrons and a trap density of 2×10¹⁴ cm⁻³, was solved separately for each reverse bias, with W taken from the capacitance response:

0 V: W = 217 nm, x_T = 59 nm
10 V: W = 772 nm, x_T = 614 nm
100 V: W = 2351 nm, x_T = 2193 nm

The difference is 158.1 nm each time, while W grows more than tenfold. The numerical output below gives the unrounded values.

Q. You inserted only one trap per hundred donors. With more traps, the charge they gain by emptying must spoil the parabola.

A. It spoils the parabola on the far side of the crossing. If the trap is an acceptor, negative when filled, then with donor density N_D and trap density N_T

ρ/q = N_D − n − N_T f = (N_D − N_T) − n + N_T(1 − f).

If it is a donor, neutral when filled,

ρ/q = N_D − n + N_T(1 − f).

In the bulk the deep trap is full, so N is N_D − N_T in the first case and N_D in the second. Both then read ρ/q = N − n + N_T(1 − f). The last term is appreciable where traps are empty, between the contact and x_T. Between x_T and W the density is still N, and in the depletion approximation the derivation of λ uses that stretch alone. The capacitance edge keeps the same distance from the crossing: the traps are frozen at the measuring frequency, so only the electron tail beyond x_T responds.

The extra charge does change W. It adds its own parabola, starting at x_T, so in the depletion approximation

B_s = (q²/2ε)[N W² + N_T(W − λ)²].

At large bias λ is negligible beside W, and W tends to √[2εB_s/(q²(N + N_T))], which is narrower than without traps. With N_T = 0.3 N, and N itself held fixed, the numerical solution gives λ = 158.0 nm at surface bendings of both 50 and 800 kT.

Diluteness is needed for a different reason: it allows N to be read as the donor density. If the example's traps are acceptors and 2×10¹⁶ cm⁻³ is the donor density, λ becomes 158.8 nm.

Q. The filled and empty regions cannot meet at a sharp plane.

A. They do not. From f = n/(n + n₁) and n ∝ e^(−u), the occupancy is

f = 1/(1 + e^(u − u_T)).

It equals 0.9 at u = u_T − ln 9 and 0.1 at u = u_T + ln 9. The bending changes by 2 ln 9 kT between these points. Dividing by the force qF_T at the crossing, where F_T = qNλ/ε is the field, gives the width

2 ln 9 kT/(qF_T) = 4.394 × 0.02585 eV/(0.00572 eV/nm) = 19.9 nm.

The numerical profile at 10 V gives the same value to that precision. The width contains λ and no separate bias, so for a smooth donor charge the transition also travels without changing shape, as long as it lies clear of the contact.

Q. Suppose I ignored λ and said that the traps are empty throughout the depleted layer. What would I get wrong?

A. The trap density from a capacitance transient, for instance. Hold the diode at 10 V, drop the bias to 0 V long enough for the traps to settle, then return to 10 V. The traps that were filled and must now empty lie between x₁ = 59 nm and x₂ = 614 nm, not between the two depletion edges at 217 and 772 nm. The strip has the same width but sits closer to the contact by λ.

At fixed voltage, B_s = (q²/ε)∫(ρ/q)x dx stays constant while the traps empty. Emptying adds N_T∫x dx = N_T(x₂² − x₁²)/2 to the integral, and the edge must retreat to compensate. To leading order in N_T/N,

N W δW = −N_T(x₂² − x₁²)/2.

Since C = ε/W, δC/C = −δW/W, and

δC/C = (N_T/2N)(x₂² − x₁²)/W².

With W = 772 nm the last factor is (614² − 59²)/772² = 0.63. Using the depletion edges instead would give (772² − 217²)/772² = 0.92. You would then infer a trap density of 0.63/0.92 = 0.68 of the true one, about a third too low. For a final bias so large that λ and the starting positions are negligible beside W, both factors tend to one.

Q. "Long enough" hides something. How long?

A. Deep in the layer, where n ≪ n₁, a trap empties at the rate e_n. The capture coefficient is c_n = σv_th, where σ is the capture cross-section and v_th = √(3kT/m) = 2.6×10⁷ cm/s is the thermal velocity for electron mass m. With a rough σ of 10⁻¹⁵ cm² and n₁ = 1.87×10⁸ cm⁻³, the emission time 1/e_n = 1/(σv_th n₁) is 0.2 s. At the crossing n = n₁, so capture and emission together relax the occupancy at c_n n + e_n = 2e_n, in about 0.1 s. After an increase in reverse bias, measurements much faster than this see traps that have not yet emptied, and the filled region still reflects the earlier bias. A decrease is different: in material that becomes neutral again, traps capture electrons in about 1/(c_n N) = 2 ns, and only those near the new crossing need the full 0.1 s.

A strongly different cross-section changes the emission time in inverse proportion, but not λ. These are also zero-field times. If the trap is positive when empty, the field lowers its escape barrier (the Poole–Frenkel effect). Averaged over escape directions, a simple estimate with relative permittivity 10 makes emission about 3 times faster at the crossing and about 20 times faster at the contact at 10 V. The estimate is sensitive to that choice: with the high-frequency permittivity, roughly 5.35, the factors become about 5 and about 100. This does not move λ, because at the crossing the traps are in equilibrium with the bulk electrons, and there capture must speed up by the same factor as emission.

I also left out holes. With equal prefactors, hole emission is smaller than electron emission by exp[−(E_g − 2 × 0.600 eV)/kT]. For a gap E_g of 3.4 eV this is 10⁻³⁷. That justifies neglecting hole emission here; light or injected holes would be another matter.

Q. And the flat quasi-Fermi level? At 100 V the contact must leak.

A. Electrons that leak from the metal drift towards the bulk at some velocity v and add a density J/(qv), where J is the current density. They refill half of the traps when this density reaches n₁:

J = q v n₁.

With n₁ = 1.87×10⁸ cm⁻³ and a rough v of 1.5×10⁷ cm/s, this is 4.5×10⁻⁴ A/cm². Emission over and tunnelling through the ideal barrier, with image-force lowering, comes to 1.2×10⁻⁶ A/cm² at 100 V. The ratio is 0.003, so about 0.3 % of the traps that should be empty are refilled. This estimate uses a parabolic band and permittivity 10 in the image force. A two-band decay constant in the gap, or the high-frequency permittivity of roughly 5.35, each about doubles the current, and both together raise the ratio to about 0.01. This margin depends strongly on the barrier: at 0.8 eV instead of 1.0 eV the same estimate gives about 3×10⁻³ A/cm², which exceeds the limit. The peak field is 0.86 MV/cm, against a rough breakdown field of 3 MV/cm.

The small n₁ makes the condition stricter for deeper traps: the tolerable leakage falls as exp[−(E_C − E_T)/kT].

Q. How close is all this to a GaN diode on a bench?

A. The doping is of the order used in drift layers of vertical power devices, and electron traps near 0.6 eV are familiar in n-type GaN. The trap density and cross-section are round choices and vary widely between samples. Several inputs move λ by 2 to 7 %, each changed alone from the 158.1 nm case:

- Relative permittivity 9.5 instead of 10: 154 nm.
- A quoted level that omits a spin factor of two: 161 nm if the filled state is the doubly degenerate one, so that half-occupancy lies kT ln 2 lower, and 155 nm if the empty state is, so that it lies higher.
- Operation at 400 K, with trap depth and permittivity held fixed: 146 nm, because the bulk Fermi level moves away from E_C and the tail correction grows.

By comparison, Fermi statistics shift E_F by 0.08 meV, and incomplete ionization of donors 20 meV deep shifts it by about 1 meV.

Real devices can break the leakage condition. Defects may carry far more current than the ideal barrier, and once J reaches 4.5×10⁻⁴ A/cm² about half of the traps between the contact and x_T stay filled. Below that value the leakage electrons already push the half-filling point towards the contact, by about 1 nm at 10⁻⁴ A/cm², and because J grows with bias, λ then depends on bias. Well above it there is no half-filling point near the edge. The donors are also discrete. Suppose they are placed at random, and treat the depletion edge as a flat conducting plane that screens them. Adding the independent contributions of the donors and their image charges gives an rms energy fluctuation of (q²/ε)√(Nλ/4π) = 29 meV at a distance λ from the edge. Dividing by the force qF_T gives a local shift of the crossing of about 5 nm, or 3 % of λ. This estimate assumes that the metal is far from the crossing. At zero bias the metal also screens the donors, and both the fluctuation and the shift are about half as large. A wide contact averages over these shifts. In this estimate the average leaves the midpoint of the transition in place but widens its 90–10 % width from 19.9 nm to about 21 nm at 0 V, 23 nm at 10 V and 24 nm at 100 V, so the averaged shape depends weakly on bias.

Q. And uniform doping?

A. That assumption carries the bias independence itself. If the doping varies slowly, the formula can be applied with the local N at the edge. From λ² ∝ Δ/N and dΔ = kT d(ln N),

d(ln λ) = ½(kT/Δ − 1) d(ln N).

The bracket is negative for a deep trap, so an edge that moves into heavier doping brings the crossing closer. In the numerical solution with doping that rises by 2 % of its surface value per Debye length, λ falls from 150 nm at a bending of 35 kT to 132 nm at 400 kT, a change of −12 %. The bias then selects the doping that the edge samples, and λ follows it.

Values computed for the example and the checks

```
temperature: 300 K, kT = 0.02585 eV
relative permittivity: 10.0, electron mass: 0.20 m_e
net donor density N: 2.00e+16 cm^-3
trap density: 2.00e+14 cm^-3
trap depth E_C-E_T: 0.600 eV, barrier: 1.000 eV
conduction-band density of states: 2.244e+18 cm^-3
bulk E_C-E_F: 0.1220 eV
bulk E_F-E_T: 0.4780 eV = 18.49 kT
zero-bias band bending: 0.8780 eV
Debye length: 26.73 nm
lambda, depletion approximation: 162.52 nm
lambda, with kT correction: 158.07 nm
relative kT correction: -2.74 %
numerical, reverse bias 0 V: W = 216.92 nm, x_T = 58.86 nm, lambda = 158.07 nm
numerical, reverse bias 10 V: W = 771.98 nm, x_T = 613.91 nm, lambda = 158.07 nm
numerical, reverse bias 100 V: W = 2350.61 nm, x_T = 2192.54 nm, lambda = 158.07 nm
spread of numerical lambda over bias: 0.0001 nm
field at crossing: 0.0572 MV/cm
90-10 % filling width: numerical 19.89 nm, formula 19.86 nm
trap density 0.3 N, bending 50 and 800 kT: lambda = 158.03 and 158.03 nm
graded doping (+2 % of surface value per Debye length), bending 35 and 400 kT: lambda = 149.62 and 132.19 nm
change of lambda with bias in graded doping: -11.7 %
Fermi-Dirac shift of bulk E_F: 0.081 meV
incomplete ionization (donor depth 20 meV): free fraction 0.964, E_F shift -0.95 meV
lambda if traps are acceptors and N is donor density: 158.82 nm
lambda if level is lowered by kT ln 2: 161.17 nm
lambda for relative permittivity 9.5: 154.07 nm
lambda at 400 K (with kT correction): 146.42 nm
mean donor spacing N^(-1/3): 36.8 nm
donors in a cube of side lambda: 79
electron density at crossing n1: 1.869e+08 cm^-3
capture cross-section: 1.0e-15 cm^2
thermal emission time: 0.205 s
log10 of hole/electron emission ratio, equal prefactors, gap 3.4 eV: -37.0
peak field at 100 V: 0.859 MV/cm (rough breakdown field 3.0 MV/cm)
thermionic-field leakage at 100 V: 1.23e-06 A/cm^2
drift velocity used for refilling: 1.5e+07 cm/s
leakage that would half-fill the traps: 4.49e-04 A/cm^2
ratio of leakage to refilling current: 2.73e-03
```
